# Central Fields of a Circular Plasmonic Slit Lens under Linear and Radial Polarization: a program that tests the result

```python
"""
Circular plasmonic slit lens: normal field E_z inside the ring.

Result under test: a ring slit of radius R, emitting a radial field of
amplitude cos(m phi), gives the plasmon field
    E_z = A_m J_m(k r) cos(m phi) exp(i kz z),
m = 1 for linear polarization (zero on the axis) and m = 0 for radial
polarization (central maximum).  The in-plane field is
    E_t = (i kz / k^2) grad_t E_z.

Symbols: k0 vacuum wavenumber, k plasmon wavenumber, kz its normal
wavenumber in the resist, eps_d and eps_m relative permittivities of resist
and metal, R ring radius, w slit width, z height in the resist.
Lengths are in nm, fields in units of E_s, the peak field of the source jump,
which equals the field in the slit only for a perfect metal.
Time factor exp(-i omega t); decaying waves have Im kz > 0.
The slit is a jump w*delta(r-R)*cos(m phi) of radial field on closed metal.
"""
import numpy as np
from scipy.constants import c, h, e
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv, jvp, hankel1, h1vp

# Rough typical values: aluminium against i-line photoresist
wavelength = 365.0
eps_m = -19.0 + 3.5j
n_resist = 1.7
eps_d = n_resist**2
R, w, z = 1000.0, 40.0, 20.0
film, n_substrate = 100.0, 1.5
k0 = 2*np.pi/wavelength
kd = k0*n_resist


def plasmon(ed=eps_d):
    """Wavenumbers along the surface and along z in the resist."""
    k_surface = k0*np.sqrt(ed*eps_m/(ed + eps_m))
    k_normal = 1j*np.sqrt(k_surface**2 - ed*k0**2)
    return k_surface, k_normal


def amplitude(m, ed=eps_d):
    """Plasmon amplitude A_m at the metal surface."""
    ks, kn = plasmon(ed)
    return (-np.pi*w*R*ks*kn*eps_m**2/(eps_m**2 - ed**2)
            * h1vp(m, ks*R))


k, kz = plasmon()
A0, A1 = amplitude(0), amplitude(1)
height_factor = np.exp(1j*kz*z)


def panels(a, b, count, order=16):
    """Composite Gauss-Legendre nodes and weights."""
    x, g = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(a, b, count + 1)
    half = np.diff(edges)/2
    mid = (edges[1:] + edges[:-1])/2
    return ((mid[:, None] + half[:, None]*x).ravel(),
            (half[:, None]*g).ravel())


# Integration path: below the poles and branch point, then along real q
q_join, dip = 0.07, 0.003
t1, g1 = panels(0, q_join, 100)
t2, g2 = panels(q_join, 2.5, 800)
q = np.concatenate([t1 - 1j*dip*np.sin(np.pi*t1/q_join), t2 + 0j])
dq = np.concatenate([
    g1*(1 - 1j*dip*np.pi/q_join*np.cos(np.pi*t1/q_join)), g2 + 0j])
kzd = np.sqrt(kd**2 - q**2)
kzd = np.where(kzd.imag < 0, -kzd, kzd)
slit_slope = {m: jvp(m, q*R) for m in (0, 1)}


def full_Ez(m, r, em=eps_m):
    """Full normal field at height z, without the factor cos(m phi)."""
    kzm = 1j*np.sqrt(q**2 - em*k0**2)
    response = em/(eps_d*kzm + em*kzd)
    return -1j*w*R*np.sum(dq*q**2*slit_slope[m]*jv(m, q*r)
                          * response*np.exp(1j*kzd*z))


def full_Ex_axis(em=eps_m):
    """Full in-plane field on the axis for linear polarization."""
    kzm = 1j*np.sqrt(q**2 - em*k0**2)
    tm = em*kzd/(eps_d*kzm + em*kzd)
    te = kzm/(kzd + kzm)
    return w/2*np.sum(dq*np.exp(1j*kzd*z)
                      * (q*R*slit_slope[1]*tm + jv(1, q*R)*te))


# Test: perfect-metal limit against direct quadrature over the aperture
N = 4000
phi = (np.arange(N) + 0.5)*2*np.pi/N


def aperture_field(m, x, y):
    dx, dy = x - R*np.cos(phi), y - R*np.sin(phi)
    dist = np.sqrt(dx**2 + dy**2 + z**2)
    slope = (1j*kd*dist - 1)*np.exp(1j*kd*dist)/dist**3
    a = np.cos(m*phi)*slope*w*R
    return (np.mean(-a*z*np.cos(phi)),
            np.mean(a*(dx*np.cos(phi) + dy*np.sin(phi))))


r_test, phi_test = 60.0, 0.5
for m in (0, 1):
    direct = aperture_field(m, r_test*np.cos(phi_test),
                            r_test*np.sin(phi_test))[1]
    spectral = full_Ez(m, r_test, -1e12)*np.cos(m*phi_test)
    assert abs(spectral/direct - 1) < 1e-4
scale = abs(aperture_field(0, 0, 0)[1])
assert abs(full_Ex_axis(-1e12) - aperture_field(1, 0, 0)[0]) < 1e-4*scale


# Test: full field equals plasmon pole plus branch-cut space wave
def space_wave(m, r):
    u, g = panels(0, np.sqrt(0.045), 60)
    s = u**2
    qc = kd + 1j*s
    kn = 1j*np.sqrt(qc**2 - kd**2)
    km = 1j*np.sqrt(qc**2 - eps_m*k0**2)
    right = eps_m*np.exp(1j*kn*z)/(eps_d*km + eps_m*kn)
    left = eps_m*np.exp(-1j*kn*z)/(eps_d*km - eps_m*kn)
    common = -0.5j*w*R*qc**2*h1vp(m, qc*R)*jv(m, qc*r)
    return np.sum(1j*2*u*g*common*(right - left))


for m, A in ((0, A0), (1, A1)):
    for r in (30.0, 150.0):
        parts = A*jv(m, k*r)*height_factor + space_wave(m, r)
        assert abs(full_Ez(m, r)/parts - 1) < 1e-5


# Test: Bessel form against the sum over slit elements
def element_sum(weights, radii, x=0.0, y=0.0):
    rx, ry = radii*np.cos(phi) - x, radii*np.sin(phi) - y
    dist = np.hypot(rx, ry)
    slope = -k*hankel1(1, k*dist)*(rx*np.cos(phi) + ry*np.sin(phi))/dist
    strength = -w*kz*eps_m**2/(eps_m**2 - eps_d**2)/2
    return strength*2*np.pi*np.mean(weights*radii*slope)


ring = np.full(N, R)
linear, radial = np.cos(phi), np.ones(N)
xt, yt = r_test*np.cos(phi_test), r_test*np.sin(phi_test)
assert abs(element_sum(radial, ring, xt, yt)
           / (A0*jv(0, k*r_test)) - 1) < 1e-8
assert abs(element_sum(linear, ring, xt, yt)
           / (A1*jv(1, k*r_test)*np.cos(phi_test)) - 1) < 1e-8
center_linear = abs(element_sum(linear, ring)/A0)
assert center_linear < 1e-10

# Test: a half-wavelength step of half the ring exchanges bright and dark
# in the central E_z only; under radial light the in-plane fields add there
spp_wavelength = 2*np.pi/k.real
split = np.where(np.cos(phi) > 0, R, R + spp_wavelength/2)
split_linear = abs(element_sum(linear, split)/A0)
split_radial = abs(element_sum(radial, split)/A0)
assert split_linear > 0.5 and split_radial < 0.1

# Test: in-plane relation against a sum of transverse plane waves
wave = np.cos(phi)*np.exp(1j*k*(xt*np.cos(phi) + yt*np.sin(phi)))
Ex_waves = np.mean(-(kz/k)*np.cos(phi)*wave)
gradient = (k*jvp(1, k*r_test)*np.cos(phi_test)**2
            + jv(1, k*r_test)*np.sin(phi_test)**2/r_test)
assert abs(Ex_waves/(1j*kz/k**2*1j*gradient) - 1) < 1e-8

# Full fields at the centre and shape of the profiles
Ez_radial_full = full_Ez(0, 0.0)
Ez_radial_spp = A0*height_factor
Ex_linear_full = full_Ex_axis()
Ex_linear_spp = 1j*kz/(2*k)*A1*height_factor
space_part = abs(space_wave(0, 0.0)/Ez_radial_spp)
assert space_part < 0.3
assert abs(Ex_linear_full/Ex_linear_spp - 1) < 0.4
r_grid = np.arange(0, 161, 8.0)
deviation = []
for m in (0, 1):
    full = np.abs([full_Ez(m, r) for r in r_grid])
    bessel = np.abs(jv(m, k*r_grid))
    deviation.append(np.max(np.abs(full/full.max()
                                   - bessel/bessel.max())))
assert max(deviation) < 0.1


# Spot sizes and total intensities of the plasmon field at height z
def radial_total(r):
    return abs(jv(0, k*r))**2 + abs(kz/k*jvp(0, k*r))**2


def linear_total(r):
    return abs(jv(1, k*r))**2 + abs(kz/k*jvp(1, k*r))**2


width_z = 2*brentq(lambda r: abs(jv(0, k*r))**2 - 0.5, 1, 70)
width_total = 2*brentq(lambda r: radial_total(r) - 0.5, 1, 75)
lobe = minimize_scalar(lambda r: -abs(jv(1, k*r)), bounds=(20, 110),
                       method="bounded").x
lobe_total = minimize_scalar(lambda r: -linear_total(r), bounds=(20, 110),
                             method="bounded").x
center_to_lobe = linear_total(1e-6)/linear_total(lobe_total)
center_ratio_spp = abs(Ex_linear_spp/Ez_radial_spp)**2
center_ratio_full = abs(Ex_linear_full/Ez_radial_full)**2

# Tilt: element sum against the Bessel coefficient
tilt_degrees = 1.0
beta = k0*R*np.sin(np.radians(tilt_degrees))
tilt_center = abs(element_sum(linear*np.exp(1j*beta*np.cos(phi)), ring)/A0)
assert abs(tilt_center - abs(jv(1, beta))) < 1e-8

# Other neglected effects
rs, gs = panels(R - w/2, R + w/2, 4)
width_factor = abs(np.sum(gs*rs*h1vp(0, k*rs))/(w*R*h1vp(0, k*R)))
resist_loss = 0.01
absorbing = (n_resist + 1j*resist_loss)**2
k_abs, kz_abs = plasmon(absorbing)
absorption_factor = abs(amplitude(0, absorbing)*np.exp(1j*kz_abs*z)
                        / Ez_radial_spp)
n_metal = np.sqrt(eps_m)
r01 = (n_substrate - n_metal)/(n_substrate + n_metal)
r12 = (n_metal - n_resist)/(n_metal + n_resist)
phase = np.exp(1j*k0*n_metal*film)
leak = abs((1 + r01)*(1 + r12)*phase/(1 + r01*r12*phase**2))

print(f"vacuum wavelength: {wavelength:.0f} nm")
print(f"photon energy: {h*c/(wavelength*1e-9)/e:.3f} eV")
print(f"metal permittivity: {eps_m.real:.1f} + {eps_m.imag:.1f}i")
print(f"resist index: {n_resist:.2f}; permittivity: {eps_d:.2f}")
print(f"ring radius: {R:.0f} nm; slit width: {w:.0f} nm")
print(f"film thickness: {film:.0f} nm; substrate index: {n_substrate:.2f}")
print(f"observation height z: {z:.0f} nm")
print(f"plasmon k: {k.real:.5f} + {k.imag:.6f}i 1/nm")
print(f"plasmon kz: {kz.real:.6f} + {kz.imag:.5f}i 1/nm")
print(f"plasmon wavelength: {spp_wavelength:.1f} nm")
print(f"amplitude decay length along surface: {1/k.imag:.0f} nm")
print(f"intensity decay depth in resist: {1/(2*kz.imag):.1f} nm")
print(f"|kz/k|: {abs(kz/k):.3f}")
print(f"|A0| at surface: {abs(A0):.3f} E_s")
print(f"|A1| at surface: {abs(A1):.3f} E_s")
print("Centre at height z:")
print(f"radial |Ez|, plasmon: {abs(Ez_radial_spp):.3f} E_s")
print(f"radial |Ez|, full: {abs(Ez_radial_full):.3f} E_s")
print(f"linear |Ez| / radial |Ez|, element sum: {center_linear:.1e}")
print(f"linear |Ex|, plasmon: {abs(Ex_linear_spp):.3f} E_s")
print(f"linear |Ex|, full: {abs(Ex_linear_full):.3f} E_s")
print(f"linear/radial total intensity, plasmon: {center_ratio_spp:.4f}")
print(f"linear/radial total intensity, full: {center_ratio_full:.4f}")
print("Profiles, plasmon field:")
print(f"radial |Ez|^2 full width at half maximum: {width_z:.1f} nm")
print(f"radial total |E|^2 full width at half max: {width_total:.1f} nm")
print(f"linear |Ez| lobe separation: {2*lobe:.1f} nm")
print(f"linear total |E|^2 lobe separation: {2*lobe_total:.1f} nm")
print(f"linear total |E|^2, centre / lobe: {center_to_lobe:.3f}")
print(f"sampled full-profile deviation, radial: {deviation[0]:.4f} of peak")
print(f"sampled full-profile deviation, linear: {deviation[1]:.4f} of peak")
print("Radius of half the ring increased by half a plasmon wavelength:")
print(f"radius step: {spp_wavelength/2:.1f} nm")
print(f"linear central |Ez| / |A0|: {split_linear:.3f}")
print(f"radial central |Ez| / |A0|: {split_radial:.3f}")
print("Neglected effects:")
print(f"space wave / plasmon, radial centre: {space_part:.3f}")
print(f"finite slit width, amplitude factor: {width_factor:.3f}")
print(f"resist extinction index tried: {resist_loss:.3f}")
print(f"resist absorption, amplitude factor: {absorption_factor:.3f}")
print(f"film leakage / incident amplitude: {leak:.2e}")
print(f"tilt in air: {tilt_degrees:.1f} degree; beta: {beta:.3f} rad")
print(f"tilted linear central |Ez| / |A0|: {tilt_center:.3f}")
print("checks complete")
```

It prints:

```
vacuum wavelength: 365 nm
photon energy: 3.397 eV
metal permittivity: -19.0 + 3.5i
resist index: 1.70; permittivity: 2.89
ring radius: 1000 nm; slit width: 40 nm
film thickness: 100 nm; substrate index: 1.50
observation height z: 20 nm
plasmon k: 0.03168 + 0.000503i 1/nm
plasmon kz: -0.001308 + 0.01218i 1/nm
plasmon wavelength: 198.4 nm
amplitude decay length along surface: 1988 nm
intensity decay depth in resist: 41.0 nm
|kz/k|: 0.387
|A0| at surface: 4.272 E_s
|A1| at surface: 4.272 E_s
Centre at height z:
radial |Ez|, plasmon: 3.348 E_s
radial |Ez|, full: 3.327 E_s
linear |Ez| / radial |Ez|, element sum: 6.6e-17
linear |Ex|, plasmon: 0.647 E_s
linear |Ex|, full: 0.647 E_s
linear/radial total intensity, plasmon: 0.0374
linear/radial total intensity, full: 0.0379
Profiles, plasmon field:
radial |Ez|^2 full width at half maximum: 71.1 nm
radial total |E|^2 full width at half max: 74.5 nm
linear |Ez| lobe separation: 116.3 nm
linear total |E|^2 lobe separation: 116.3 nm
linear total |E|^2, centre / lobe: 0.110
sampled full-profile deviation, radial: 0.0023 of peak
sampled full-profile deviation, linear: 0.0087 of peak
Radius of half the ring increased by half a plasmon wavelength:
radius step: 99.2 nm
linear central |Ez| / |A0|: 0.636
radial central |Ez| / |A0|: 0.001
Neglected effects:
space wave / plasmon, radial centre: 0.045
finite slit width, amplitude factor: 0.934
resist extinction index tried: 0.010
resist absorption, amplitude factor: 0.804
film leakage / incident amplitude: 6.08e-04
tilt in air: 1.0 degree; beta: 0.300 rad
tilted linear central |Ez| / |A0|: 0.149
checks complete
```
